Two-dimensional Wannier excitons on a momentum grid with singularity subtraction

**1. The physical problem**

Light absorbed in a semiconductor quantum well creates an electron and a hole that attract each other. Below the absorption edge the pair forms bound states, seen as sharp lines; their positions give binding energies and their areas give transition strengths. In real wells the interaction has no closed solution and must be treated numerically, often in momentum space, where screening and band structure enter easily. There the Coulomb attraction is singular at zero momentum transfer. How should the singularity be integrated, and how large is the remaining error? The strictly planar exciton answers both questions, because its spectrum is known in closed form.

Assume isotropic parabolic bands, reduced mass μ (in electron masses), dielectric constant ε, and zero total momentum. Measure length in a* = ε/μ bohr and energy in H* = μ/ε² hartree. With energies counted from the band edge, the relative motion obeys

−½∇²ψ − ψ/r = Eψ. (1)

If the interband dipole does not depend on k, the optical amplitude is the sum of the pair amplitude over all k, which is proportional to ψ(r=0). Line strength is then proportional to |ψ(0)|², and only s states contribute.

**2. The exact reference**

For an s state write E = −1/(2ν²) and ψ = e^(−r/ν)u(r). Equation (1) reads ψ″ + ψ′/r + 2ψ/r − ψ/ν² = 0. Inserting

ψ′ = e^(−r/ν)(u′ − u/ν), ψ″ = e^(−r/ν)(u″ − 2u′/ν + u/ν²)

cancels the terms u/ν². After multiplication by r,

r u″ + (1 − 2r/ν)u′ + (2 − 1/ν)u = 0.

With x = 2r/ν, each term carries a factor 2/ν, and division by it gives Laguerre's equation

x u_xx + (1 − x)u_x + (ν − ½)u = 0.

A power series with coefficients c_j satisfies (j+1)²c_(j+1) = (j + ½ − ν)c_j. Unless it terminates it grows like e^x, so that ψ grows like e^(x/2). Termination requires ν = n + ½ with n = 0, 1, 2, …, and then u = L_n(x), with L_n(0) = 1. The norm is

2π∫r ψ²dr = 2π(ν/2)²∫x e^(−x)L_n²dx = (πν²/2)(2n+1) = πν³.

The middle integral follows from xL_n = (2n+1)L_n − nL_(n−1) − (n+1)L_(n+1) and the orthonormality of the L_n with weight e^(−x). Hence

E_n = −1/(2ν²), |ψ_n(0)|² = 1/(πν³), ν = n + ½. (2)

Relative to n = 0 the strengths are (2n+1)^(−3): 1, 1/27, 1/125, and so on.

The limit of large n shows how the lines join the edge. Their spacing tends to dE/dν = 1/ν³, so the strength per unit energy tends to (1/πν³)/(1/ν³) = 1/π. Free pairs would give ∫d²k/(2π)² δ(E − k²/2) = 1/(2π). The crowded lines therefore merge into a plateau at twice the free-pair step.

**3. The momentum equation**

Define φ(k) = ∫d²r e^(−ik·r)ψ(r). Two transforms are needed. Since J₀(kr) is the angular average of e^(ikr cos α),

∫₀^∞J₀(kr)e^(−br)dr = (1/2π)∫₀^(2π)dα/(b − ik cos α) = 1/√(b²+k²).

Thus e^(−br)/r has transform 2π/√(b²+k²), and b → 0 gives 2π/Q for 1/r. The product ψ/r becomes a convolution:

(k²/2)φ(k) − ∫d²q/(2π)² (2π/|k−q|)φ(q) = Eφ(k).

For s states φ depends on |q| alone. In the angular integral put θ = π − 2α, so that k² + q² − 2kq cos θ = (k+q)² − 4kq sin²α. Then

∫₀^(2π)dθ/|k−q| = [4/(k+q)]∫₀^(π/2)dα/√(1−m sin²α) = 4K(m)/(k+q),

where m = 4kq/(k+q)² and K is the complete elliptic integral with parameter m. The radial equation is

(k²/2)φ(k) − ∫₀^∞dq q U(k,q)φ(q) = Eφ(k), U = (2/π)K(m)/(k+q). (3)

Because 1 − m = (k−q)²/(k+q)² and K ≈ ln(4/√(1−m)) as m → 1,

U ≈ (1/πk) ln(8k/|q−k|) for q → k. (4)

The singularity is integrable, but a quadrature node placed on it gives infinity.

**4. Subtraction with a known integral**

The transform of e^(−br) is minus the b-derivative of that of e^(−br)/r, namely 2πb/(b²+k²)^(3/2). Multiplying e^(−br) by 1/r in real space is the same as applying the integral operator of (3) in momentum space, so

∫₀^∞dq q U(k,q) b/(b²+q²)^(3/2) = 1/√(b²+k²).

Choose

g(k,q) = [(b²+k²)/(b²+q²)]^(3/2).

Then g(k,k) = 1, and multiplying the previous identity by (b²+k²)^(3/2)/b gives ∫dq q U g = (b²+k²)/b. Without approximation,

∫q Uφ(q)dq = ∫q U[φ(q) − g(k,q)φ(k)]dq + φ(k)(b²+k²)/b. (5)

The bracket vanishes linearly at q = k. The integrand there behaves as (q−k)ln|q−k| and tends to zero, so the diagonal term of the quadrature can be left out.

**5. The algorithm**

Take N Gauss–Legendre nodes x_i and weights ω_i on (−1, 1) and map them by

k_i = (1+x_i)/(1−x_i), w_i = 2ω_i/(1−x_i)².

Inserting (5) into (3) gives, with primed sums omitting j = i,

[k_i²/2 + Σ′_j U_ij k_jw_j g_ij − (b²+k_i²)/b]φ_i − Σ′_j U_ij k_jw_jφ_j = Eφ_i.

Multiply by √(k_iw_i/2π) and set v_i = √(k_iw_i/2π)φ_i. The diagonal is unchanged, and the matrix becomes real and symmetric:

H_ii = k_i²/2 + Σ′_j U_ij k_jw_j g_ij − (b²+k_i²)/b,
H_ij = −√(k_iw_i) U_ij √(k_jw_j), i ≠ j. (6)

The normalization ∫d²k/(2π)² φ² = 1 becomes Σv_i² = 1, which an eigenvector routine supplies. The amplitude at the origin is

ψ(0) = ∫d²k/(2π)² φ = (1/2π)Σk_iw_iφ_i = Σ√(k_iw_i/2π) v_i. (7)

One diagonalization of (6) and one sum (7) per state therefore give energies and strengths. Positive eigenvalues represent the continuum by a discrete set that depends on the grid; they are not separate physical lines. The negative eigenvalues closest to zero also depend on the grid and should not be read as exciton levels.

**6. Error analysis**

Normalize now by ∫kφ²dk = 1, and write φ = Rφ_b with φ_b = (b²+k²)^(−3/2). Since g_ijφ_i = R_iφ_b(k_j), the subtracted part of the energy of the sampled exact function is

−Σ_iΣ′_j k_iw_i k_jw_j U_ij φ_b(k_i)φ_b(k_j) R_i(R_j−R_i).

Exchange i and j and take the mean. Because R_i(R_j−R_i) + R_j(R_i−R_j) = −(R_i−R_j)², this equals

+½Σ_iΣ′_j k_iw_i k_jw_j U_ij φ_b(k_i)φ_b(k_j)(R_i−R_j)². (8)

The other energy terms and the norm are single sums of functions analytic on the closed mapped interval, where Gauss quadrature converges faster than any power of 1/N. The algebraic error comes from (8). With t = q − k, (4) gives its singular integrand near t = 0 as

−[kφ_b²(R′)²/(2π)] t² ln|t|.

The local grid spacing is needed next. With x = cos θ, interior Gauss nodes are asymptotically uniform in θ with step π/(N+½). Also |dk/dθ| = 2 sin θ/(1−x)², where 1 − x = 2/(k+1) and sin θ = 2√k/(k+1). Therefore

h(k) = [π/(N+½)] √k (k+1).

For a uniform grid, Poisson summation says that the sum minus the integral is the Fourier transform summed over the nonzero wave numbers κ = 2πl/h. The function 1/x has transform −iπ sgn κ. It is the derivative of ln|x|, whose transform is therefore −π/|κ|. Multiplication by x² means −d²/dκ², which gives 2π/|κ|³ for x² ln|x|. The sum minus the integral of t² ln|t| is thus

2Σ_(l≥1) 2πh³/(2πl)³ = ζ(3)h³/(2π²), ζ(3) ≈ 1.202.

Inserting the coefficient of the singular term,

ΔE ≈ −[ζ(3)/(4π³)] ∫dk kφ_b²(R′)²h³. (9)

This is a leading-order asymptotic estimate. It takes the energy of the sampled exact function for the eigenvalue; the difference is quadratic in the residual and is neglected. The result is third order in 1/N and cannot be positive, so at this order the grid overbinds.

For the ground state φ² = 64/(k²+4)³. With b = 1, R = 8[(k²+1)/(k²+4)]^(3/2), and

R′/R = 3k/(k²+1) − 3k/(k²+4) = 9k/[(k²+1)(k²+4)].

The integral of kφ²(R′/R)²[√k(k+1)]³ is 8.807, and (9) becomes

ΔE ≈ −(1.202/4)(8.807)/(N+½)³ H* = −2.65/(N+½)³ H*.

What happens without subtraction, if the infinite diagonal element is simply dropped? Compare a sum over 0 < |j| ≤ M with the integral over |t| < (M+½)h. Stirling's formula in the form ln M! ≈ (M+½)ln(M+½) − (M+½) + ½ln 2π gives an excess h ln(2π/h) for ln|t|. The constant ln 8k loses one cell, h ln 8k. For ln(8k/|t|) the sum therefore falls short by h ln(16πk/h), and to first order

ΔE_drop ≈ (1/π)∫dk kφ² h ln(16πk/h). (10)

Attraction is lost, and the error decreases slightly more slowly than 1/N.

**7. A test that would test nothing**

The constant b is free, but b = 2 must be avoided when the ground state serves as a test. Then φ_b is proportional to the ground state itself, g_ijφ_i = φ_j, and the two sums in each row cancel identically. What remains is k_i²/2 − (4+k_i²)/2 = −2, the exact energy on any grid, apart from rounding. With N = 12 the ground-state energy has relative error 5×10⁻¹⁴, while the n = 1 energy is wrong by 0.7%. The value b = 1 used below gives no bound state this advantage.

**8. Numerical example**

Take μ = 0.06 and ε = 13 as round values of the order found in GaAs wells. The in-plane reduced mass of the heavy-hole exciton there is smaller, about 0.04 to 0.05 depending on valence-band mixing, so the energies below illustrate the method and are not predictions for a particular well. Then

a* = (13/0.06)(0.5292 Å) = 114.7 Å,
H* = (0.06/13²)(27.211 eV) = 0.009661 eV.

The planar ground state lies at −2H* = −0.01932 eV, and its density at the origin is 8/(πa*²) = 1.937×10⁻⁴ Å⁻². With N = 200 and b = 1 the grid gives:

n = 0: −0.019322 eV; relative errors 1.6×10⁻⁷ (energy), 5.0×10⁻⁷ (strength)
n = 1: −0.002147 eV; 1.6×10⁻⁶, −4×10⁻⁸
n = 2: −0.000773 eV; 8.1×10⁻⁶, −5.7×10⁻⁶
n = 3: −0.000394 eV; 2.7×10⁻⁵, −2.3×10⁻⁵

Errors are relative to (2). A positive energy error means a level that is too deep, the sign predicted by (9). The strength errors change sign with n. Equation (9) does not cover them, and the very small value at n = 1 may be a cancellation; it should not be read as a general accuracy. The strength ratios to n = 0 are 0.03704, 0.00800 and 0.00292, as the cubic law requires.

The ground-state errors at smaller N test the error law:

N = 30: −9.05×10⁻⁷ eV; law −9.01×10⁻⁷ eV; singular term dropped 5.4×10⁻³ eV
N = 60: −1.156×10⁻⁷ eV; law −1.155×10⁻⁷ eV; dropped 3.2×10⁻³ eV
N = 120: −1.456×10⁻⁸ eV; law −1.461×10⁻⁸ eV; dropped 1.8×10⁻³ eV

The observed order between the last two grids is 3.01. Its last digit, and the third digit of the subtracted error at N = 120, are affected by rounding, because the matrix contains very large kinetic energies; in extended precision the error is −1.462×10⁻⁸ eV and the order is 3.00. At N = 120 subtraction reduces the error by a factor of about 10⁵. Without it, doubling N from 60 to 120 gains a factor 1.74, less than two, as the logarithm in (10) suggests. Being first order, (10) predicts 1.79 and overestimates the error by 12%, 6% and 4% at N = 30, 60 and 120.

With this map the accuracy falls at high n, where wavefunctions concentrate at small k and acquire more nodes; a map scaled to smaller k resolves more levels with the same N. At N = 200 the first nine levels meet the joint criterion of 0.1% in energy and 1% in strength; the tenth does not. At the other end, the largest grid wave number, about 240 Å⁻¹, has no meaning for a crystal. It serves the tail of the continuum equation, while the root-mean-square wave number of the ground state is only 2/a* ≈ 0.017 Å⁻¹.

**9. Finite width and the real well**

Suppose electron and hole both have density (2/L)sin²(πz/L) across a well of width L. The integral of section 3, with Q as variable, shows that 1/√(r²+z²) has the in-plane transform (2π/Q)e^(−Q|z|). The interaction is thus multiplied by

F(QL) = ∫₀¹p(s)e^(−QLs)ds,

where p(s) is the distribution of the separation s = |z−z′|/L:

p(s) = 2∫₀^(1−s)[1−cos 2πu][1−cos 2π(u+s)]du.

The constant term gives 1−s. Each single cosine gives +sin(2πs)/(2π). The product gives ½(1−s)cos 2πs − sin(2πs)/(4π). Hence

p(s) = 2[(1−s)(1+½cos 2πs) + (3/4π)sin 2πs].

Write F/Q = 1/Q − (1−F)/Q. Since 1−e^(−y) ≤ y, the last term is at most L. It is bounded and needs no new subtraction: its angular average C_ij adds √(k_iw_i)C_ij√(k_jw_j) to (6), diagonal included.

For L = 80 Å = 0.698a* the grid gives a binding energy of 0.011497 eV. A real-space calculation with seven functions r^j e^(−1.3r), j = 0 to 6, and the potential −∫p(s)ds/√(r²+s²L²) gives 0.011491 eV. The two agree to 0.05%. Finite width lowers the binding to 0.595 of its planar value and the strength to about 0.32, because the softened attraction allows a larger exciton and flattens the sharp peak of the wavefunction at r = 0.

Binding energies in GaAs wells of this width are roughly 0.01 eV, so the planar value of 0.019 eV is far too large for them; zero width accounts for the larger part of the excess, but the round mass also contributes, since μ = 0.04 alone lowers the planar value to 0.0129 eV. The other omissions can be sized one at a time, with the remaining parameters held fixed. For a rough barrier of 0.25 eV and electron mass 0.067, the electron wavefunction penetrates about 15 Å per side; an effective width of 110 Å, used for both carriers although the heavier hole penetrates less, gives 0.0103 eV. If the lattice could not follow the pair, a rough ε = 11 would give 0.0152 eV, the largest of these shifts. It is an upper bound, because the binding lies well below the optical phonon energy of about 0.036 eV and the lattice largely does follow the pair. A reduced mass of 0.05 gives 0.0101 eV, and 0.04 gives 0.0086 eV. With hard walls and a rough hole mass m_h of 0.35 electron masses, the two lowest hole subbands lie 3π²ħ²/(2m_hL²) ≈ 0.050 eV apart. The binding is 0.23 of this spacing, but the ratio overstates the mixing: in a symmetric well, parity forbids the Coulomb attraction from coupling these two subbands while the electron stays in its lowest one. Light holes, left out here, add a subband that can lie closer, about 0.02 eV away for a hole barrier of 0.15 eV, only about twice the binding. The in-plane relative kinetic energy is 0.5% of a rough 1.5 eV gap, so conduction-band nonparabolicity in that motion is small, although the confinement energy across the well can change the in-plane electron mass. The gap is not the scale for holes. Their in-plane dispersion is bent by mixing with the light-hole subband, which makes the heavy hole heavier as k grows and raises the binding by a few percent, roughly 3 to 5% at this width. At 300 K the thermal energy, 0.0259 eV, is 2.2 times the binding, so thermal dissociation matters in luminescence. Resolving the series calls for low temperature and narrow lines: even in the planar model n = 2 and n = 3 lie only 0.0004 eV apart.

The relative error of about 2×10⁻⁷ in the ground-state energy thus belongs to the numerical solution of the planar equation. For the real well the uncertainty lies in the model, at the level of tens of percent. The full set of values is in the numerical output below.

Computed values

```
reduced mass 0.060 electron masses; dielectric constant 13.0
well width 80.0 angstrom = 0.6977 a*
effective length a* 114.66 angstrom
effective energy H* 0.009661 eV
grid points 200; subtraction constant b = 1 (1/a*)
largest grid wave number 242.5 1/angstrom
n=0 energy: grid -0.01932170 eV, exact -0.01932169 eV, relative error 1.64e-07
n=1 energy: grid -0.00214686 eV, exact -0.00214685 eV, relative error 1.56e-06
n=2 energy: grid -0.00077287 eV, exact -0.00077287 eV, relative error 8.08e-06
n=3 energy: grid -0.00039433 eV, exact -0.00039432 eV, relative error 2.73e-05
n=0 |psi(0)|^2: grid 1.937108e-04, exact 1.937107e-04 1/angstrom^2, relative error 5.03e-07
n=1 |psi(0)|^2: grid 7.174471e-06, exact 7.174471e-06 1/angstrom^2, relative error -4.37e-08
n=2 |psi(0)|^2: grid 1.549677e-06, exact 1.549686e-06 1/angstrom^2, relative error -5.70e-06
n=3 |psi(0)|^2: grid 5.647411e-07, exact 5.647543e-07 1/angstrom^2, relative error -2.33e-05
strength ratio n=1 to n=0: grid 0.0370370, exact 0.0370370
strength ratio n=2 to n=0: grid 0.0080000, exact 0.0080000
strength ratio n=3 to n=0: grid 0.0029154, exact 0.0029155
consecutive levels good to 0.1% energy and 1% strength: 9
error-law integral 8.80727 (effective units)
N=30 ground error: subtracted -9.050e-07 eV, law -9.012e-07 eV, unsubtracted 5.387e-03 eV
N=60 ground error: subtracted -1.156e-07 eV, law -1.155e-07 eV, unsubtracted 3.209e-03 eV
N=120 ground error: subtracted -1.456e-08 eV, law -1.461e-08 eV, unsubtracted 1.845e-03 eV
observed order from N=60 to N=120: 3.007
b=2, N=12 relative errors: n=0 5.0e-14, n=1 7.42e-03
finite-well binding: momentum grid 0.011497 eV, real-space basis 0.011491 eV
finite-well / planar binding 0.5950
finite-well / planar n=0 strength 0.3218
rough barrier 0.25 eV, electron mass 0.067: penetration 15.08 angstrom per side
binding at effective width 110.2 angstrom: 0.010316 eV
binding with fast dielectric constant 11.0: 0.015196 eV
binding with lighter reduced mass 0.050: 0.010122 eV
hole subband spacing (rough mass 0.35) 0.05036 eV; binding/spacing 0.228
relative kinetic energy 0.007853 eV; divided by rough gap 1.5 eV: 0.00524
thermal energy at 300 K 0.025852 eV; thermal/binding 2.249
```
